# Why implicit water alone misses part of fluoride's stabilisation: test program

```python
"""Does implicit water miss part of the stabilisation of fluoride?
Result under test: X = E(F-.H2O) + E(H2O) - E(F-) - E((H2O)2) is negative
when all four species lie in the same dielectric continuum.  Replacing bare
F- by F-.H2O then shifts a site exchange energy by -X.
f = (eps-1)/eps scales conductor-like surface charges; V is the solute
potential on the cavity and S the Coulomb matrix of the surface charges.
Energies: frozen-core MP2 on gas or self-consistently solvated RHF orbitals.
Internal units: hartree and bohr; input geometries in angstrom."""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar
from scipy.special import erf
from pyscf import gto, scf, ao2mo, lib

lib.num_threads(1)
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KJ = const.e * const.N_A / 1000
EPS = 78.4
F_EPS = (EPS - 1) / EPS
RADII = {"H": 1.30, "O": 1.80, "F": 1.75, "Ba": 2.60}
N_SURF = 240
BIG, SMALL = "6-311++g**", "6-31+g*"


def molecule(symbols, xyz, charge, basis=BIG):
    atoms = [(s, tuple(r)) for s, r in zip(symbols, xyz)]
    ecp = {}
    if "Ba" in symbols:
        basis = {s: ("def2-svp" if s == "Ba" else basis) for s in set(symbols)}
        ecp = {"Ba": "def2-svp"}
    return gto.M(atom=atoms, charge=charge, basis=basis, ecp=ecp,
                 unit="Angstrom", verbose=0)


def relax(symbols, xyz, charge):
    """Gas-phase RHF minimum with analytic gradients."""
    mol = molecule(symbols, xyz, charge, SMALL)
    scanner = scf.RHF(mol).nuc_grad_method().as_scanner()

    def energy_gradient(x):
        moved = mol.set_geom_(x.reshape(-1, 3), unit="Bohr", inplace=False)
        e, g = scanner(moved)
        return e, np.asarray(g).ravel()

    res = minimize(energy_gradient, mol.atom_coords().ravel(), jac=True,
                   method="BFGS", options={"gtol": 1.5e-3, "maxiter": 40})
    assert np.max(np.abs(res.jac)) < 2e-3
    return res.x.reshape(-1, 3) * BOHR


def mp2_correlation(mf):
    """Closed-shell MP2; the 1s orbitals of O and F are frozen."""
    frozen = sum(int(z) in (8, 9) for z in mf.mol.atom_charges())
    nocc = int(np.count_nonzero(mf.mo_occ > 0))
    occ, vir = mf.mo_coeff[:, frozen:nocc], mf.mo_coeff[:, nocc:]
    eo, ev = mf.mo_energy[frozen:nocc], mf.mo_energy[nocc:]
    no, nv = len(eo), len(ev)
    g = ao2mo.general(mf._eri, (occ, vir, occ, vir), compact=False)
    g = g.reshape(no, nv, no, nv)
    gap = (eo[:, None, None, None] - ev[None, :, None, None]
           + eo[None, None, :, None] - ev[None, None, None, :])
    return float(np.sum(g * (2 * g - g.transpose(0, 3, 2, 1)) / gap))


def gas(mol):
    mf = scf.RHF(mol)
    mf._eri = mol.intor("int2e", aosym="s8")
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    return mf, mf.e_tot + mp2_correlation(mf)


def surface(centres, radii, n):
    """Exposed points of a union of spheres and their Coulomb matrix."""
    k = np.arange(n) + 0.5
    z = 1 - 2 * k / n
    phi = np.pi * (1 + np.sqrt(5)) * k
    rho = np.sqrt(1 - z * z)
    unit = np.column_stack((rho * np.cos(phi), rho * np.sin(phi), z))
    points, areas = [], []
    for i, (c, r) in enumerate(zip(centres, radii)):
        p = c + r * unit
        keep = np.ones(n, bool)
        for j, (d, s) in enumerate(zip(centres, radii)):
            if j != i:
                keep &= np.linalg.norm(p - d, axis=1) >= s
        points.append(p[keep])
        areas.append(np.full(keep.sum(), 4 * np.pi * r * r / n))
    p, a = np.vstack(points), np.concatenate(areas)
    # Self-potential of a cell in a uniform triangular lattice of charges.
    diagonal = 3.92 / np.sqrt(a)
    width = diagonal * np.sqrt(np.pi / 2)
    pair = width[:, None] * width / np.sqrt(width[:, None]**2 + width**2)
    dist = np.linalg.norm(p[:, None] - p[None, :], axis=2)
    np.fill_diagonal(dist, 1.0)
    coulomb = erf(pair * dist) / dist
    np.fill_diagonal(coulomb, diagonal)
    return p, coulomb


def solvate(gas_mf, r_f=None, n=N_SURF, factor=F_EPS):
    """Return MP2 total, RHF total and polarisation energy in continuum."""
    mol = gas_mf.mol
    table = dict(RADII)
    if r_f is not None:
        table["F"] = r_f
    radii = [table[mol.atom_pure_symbol(i)] / BOHR for i in range(mol.natm)]
    xyz = mol.atom_coords()
    p, coulomb = surface(xyz, radii, n)
    response = factor * np.linalg.inv(coulomb)
    v_nuc = sum(z / np.linalg.norm(p - r, axis=1)
                for z, r in zip(mol.atom_charges(), xyz))
    nao = mol.nao_nr()
    v_el = np.asarray(mol.intor("int1e_grids", grids=p)).reshape(len(p), -1)
    core = gas_mf.get_hcore() + (v_el.T @ (response @ v_nuc)).reshape(nao, nao)
    constant = -0.5 * v_nuc @ response @ v_nuc
    mf = scf.RHF(mol)
    mf._eri = gas_mf._eri
    mf.conv_tol = 1e-9

    def effective_potential(mol_=None, dm=None, *args, **kwargs):
        dm = np.asarray(mf.make_rdm1() if dm is None else dm)
        j, k = mf.get_jk(mol, dm)
        reaction = -v_el.T @ (response @ (v_el @ dm.ravel()))
        return j - 0.5 * k + reaction.reshape(nao, nao)

    mf.get_hcore = lambda *args, **kwargs: core
    mf.get_veff = effective_potential
    mf.kernel(dm0=np.asarray(gas_mf.make_rdm1()))
    assert mf.converged
    v = v_nuc - v_el @ np.asarray(mf.make_rdm1()).ravel()
    e_rhf = mf.e_tot + constant
    return e_rhf + mp2_correlation(mf), e_rhf, -0.5 * v @ response @ v


def counterpoise(symbols, xyz, fragments):
    """Positive correction to a cluster energy for borrowed basis functions."""
    correction = 0.0
    for indices, charge in fragments:
        own = molecule([symbols[i] for i in indices], xyz[indices], charge)
        names = [s if i in indices else "ghost-" + s
                 for i, s in enumerate(symbols)]
        correction += gas(own)[1] - gas(molecule(names, xyz, charge))[1]
    return correction


def exchange(e):
    return e["FW"] + e["W"] - e["F"] - e["W2"]


# Geometries.
w_xyz = relax(["O", "H", "H"],
              np.array([[0, 0, 0], [.95, 0, 0], [-.26, .91, 0]]), 0)
fw_sym = ["F", "O", "H", "H"]
fw_xyz = relax(fw_sym, np.array([[2.47, 0, 0], [0, 0, 0],
                               [1.02, 0, 0], [-.20, .92, 0]]), -1)
w2_sym = ["O", "H", "H", "O", "H", "H"]
w2_xyz = relax(w2_sym, np.array([[0, 0, 0], [.95, 0, 0], [-.26, .91, 0],
                               [2.98, 0, 0], [3.32, -.46, .76],
                               [3.32, -.46, -.76]]), 0)
bisector = w_xyz[1:].mean(axis=0) - w_xyz[0]
bisector /= np.linalg.norm(bisector)


def baf_xyz(r):
    return np.array([[0, 0, 0], [0, 0, r]])


def baw_xyz(r):
    return np.vstack((w_xyz[0] - r * bisector, w_xyz))


def bond_minimum(symbols, builder, charge, bounds):
    def energy(r):
        mf = scf.RHF(molecule(symbols, builder(r), charge, SMALL))
        value = mf.kernel()
        assert mf.converged
        return value
    res = minimize_scalar(energy, bounds=bounds, method="bounded",
                          options={"xatol": 0.01})
    assert bounds[0] + 0.03 < res.x < bounds[1] - 0.03
    return res.x


r_baf = bond_minimum(["Ba", "F"], baf_xyz, 1, (1.9, 2.7))
r_bao = bond_minimum(["Ba", "O", "H", "H"], baw_xyz, 2, (2.2, 3.2))

# Energies of all species.
mols = {
    "F": molecule(["F"], np.zeros((1, 3)), -1),
    "W": molecule(["O", "H", "H"], w_xyz, 0),
    "FW": molecule(fw_sym, fw_xyz, -1),
    "W2": molecule(w2_sym, w2_xyz, 0),
    "BaF": molecule(["Ba", "F"], baf_xyz(r_baf), 1),
    "BaW": molecule(["Ba", "O", "H", "H"], baw_xyz(r_bao), 2)}
states, e_gas, e_cont = {}, {}, {}
for name, mol in mols.items():
    states[name], e_gas[name] = gas(mol)
    e_cont[name] = solvate(states[name])[0]
solvation = {s: e_cont[s] - e_gas[s] for s in mols}
cp = {"FW": counterpoise(fw_sym, fw_xyz, [([0], -1), ([1, 2, 3], 0)]),
      "W2": counterpoise(w2_sym, w2_xyz, [([0, 1, 2], 0), ([3, 4, 5], 0)])}
for name, value in cp.items():
    e_gas[name] += value
    e_cont[name] += value

x_gas, x_cont = exchange(e_gas), exchange(e_cont)
bind_f = {k: e["FW"] - e["F"] - e["W"]
          for k, e in (("gas", e_gas), ("continuum", e_cont))}
bind_w = {k: e["W2"] - 2 * e["W"]
          for k, e in (("gas", e_gas), ("continuum", e_cont))}
d_bare = e_cont["BaF"] + e_cont["W"] - e_cont["BaW"] - e_cont["F"]
d_cluster = e_cont["BaF"] + e_cont["W2"] - e_cont["BaW"] - e_cont["FW"]

# Surface solver against the image-charge result for an off-centre charge.
r_sphere, offset = RADII["F"] / BOHR, 0.5 / BOHR
p, coulomb = surface(np.zeros((1, 3)), [r_sphere], N_SURF)
v = 1 / np.linalg.norm(p - np.array([0, 0, offset]), axis=1)
image_numeric = -0.5 * F_EPS * v @ np.linalg.solve(coulomb, v)
image_formula = -0.5 * F_EPS * r_sphere / (r_sphere**2 - offset**2)
assert abs(image_numeric / image_formula - 1) < 0.01

# Variational continuum SCF: derivative with respect to dielectric factor.
step = 0.02
plus = solvate(states["W"], factor=F_EPS + step)[1]
minus = solvate(states["W"], factor=F_EPS - step)[1]
slope = (plus - minus) / (2 * step)
slope_formula = solvate(states["W"])[2] / F_EPS
assert abs(slope / slope_formula - 1) < 0.01

# Born limit; diffuse electron density outside the cavity causes a shortfall.
born_ev = -(F_EPS * const.e / (8 * np.pi * const.epsilon_0
                              * RADII["F"] * 1e-10))
assert abs(solvation["F"] * EV / born_ev - 1) < 0.15

# A distant water must be screened by the continuum.
far_xyz = np.vstack((w_xyz[0] + 6.0 * bisector, w_xyz))
far_state, far_gas_total = gas(molecule(fw_sym, far_xyz, -1))
far_gas = far_gas_total - e_gas["F"] - e_gas["W"]
far_cont = solvate(far_state)[0] - e_cont["F"] - e_cont["W"]
assert far_gas < 0 and abs(far_cont) < 0.15 * abs(far_gas)

# Change only the fluoride cavity radius, in both ion and cluster.
x_radius = {RADII["F"]: x_cont}
for radius in (1.55, 1.95):
    trial = dict(e_cont)
    trial["F"] = solvate(states["F"], r_f=radius)[0]
    trial["FW"] = solvate(states["FW"], r_f=radius)[0] + cp["FW"]
    x_radius[radius] = exchange(trial)
assert x_radius[1.95] < x_radius[1.75] < x_radius[1.55]

# Coarser cavity grid.
coarse = {s: solvate(states[s], n=160)[0] + cp.get(s, 0.0)
          for s in ("F", "W", "FW", "W2")}
grid_change = exchange(coarse) - x_cont
assert abs(grid_change) * EV < 0.03

# Physical claims.
r_fh = np.linalg.norm(fw_xyz[0] - fw_xyz[2])
assert r_fh < RADII["F"]
assert x_gas < x_cont < 0
assert abs(x_cont) > 2 * abs(grid_change)


def show(label, value, unit="eV", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Relative permittivity", EPS, "(no unit)", 1)
show("Dielectric factor f", F_EPS, "(no unit)", 5)
for element, radius in RADII.items():
    show("Cavity radius " + element, radius * 100, "pm", 0)
show("F-H distance in F-.H2O", r_fh * 100, "pm", 1)
show("F-O distance in F-.H2O",
     np.linalg.norm(fw_xyz[0] - fw_xyz[1]) * 100, "pm", 1)
show("O-O distance in (H2O)2",
     np.linalg.norm(w2_xyz[0] - w2_xyz[3]) * 100, "pm", 1)
show("Ba-F distance in BaF+", r_baf * 100, "pm", 1)
show("Ba-O distance in Ba.OH2(2+)", r_bao * 100, "pm", 1)
for name, label in (("F", "F-"), ("W", "H2O"), ("FW", "F-.H2O"),
                    ("W2", "(H2O)2"), ("BaF", "BaF+"),
                    ("BaW", "Ba.OH2(2+)")):
    show("Continuum solvation energy " + label, solvation[name] * EV)
show("Born energy of F-", born_ev)
show("F- solvation minus Born energy", solvation["F"] * EV - born_ev)
show("Counterpoise correction F-.H2O", cp["FW"] * EV)
show("Counterpoise correction (H2O)2", cp["W2"] * EV)
for phase in ("gas", "continuum"):
    show("Water binding to F-, " + phase, bind_f[phase] * EV)
    show("Water binding to water, " + phase, bind_w[phase] * EV)
show("Exchange X, gas", x_gas * EV)
show("Continuum contribution to X", (x_cont - x_gas) * EV)
show("Exchange X, continuum", x_cont * EV)
show("Exchange X, continuum", x_cont * EV * KJ, "kJ/mol", 1)
show("Ratio X(continuum)/X(gas)", x_cont / x_gas, "(no unit)")
show("Ba site exchange D0, bare F-", d_bare * EV)
show("Ba site exchange D1, F-.H2O", d_cluster * EV)
show("Shift D1-D0", (d_cluster - d_bare) * EV)
for radius in sorted(x_radius):
    show(f"X at fluoride cavity radius {radius * 100:.0f} pm",
         x_radius[radius] * EV)
show("Ion-water energy at F-O 600 pm, gas", far_gas * EV, digits=4)
show("Ion-water energy at F-O 600 pm, continuum", far_cont * EV, digits=4)
show("Change of X on coarser cavity grid", grid_change * EV, digits=4)
show("Off-centre charge energy, surface solver", image_numeric * EV)
show("Off-centre charge energy, image formula", image_formula * EV)
show("Water dE/df, finite difference", slope * EV, digits=4)
show("Water E_pol/f", slope_formula * EV, digits=4)
print("PASS")
```

Output:

```
Relative permittivity: 78.4 (no unit)
Dielectric factor f: 0.98724 (no unit)
Cavity radius H: 130 pm
Cavity radius O: 180 pm
Cavity radius F: 175 pm
Cavity radius Ba: 260 pm
F-H distance in F-.H2O: 154.0 pm
F-O distance in F-.H2O: 253.7 pm
O-O distance in (H2O)2: 298.2 pm
Ba-F distance in BaF+: 218.7 pm
Ba-O distance in Ba.OH2(2+): 269.5 pm
Continuum solvation energy F-: -3.860 eV
Continuum solvation energy H2O: -0.319 eV
Continuum solvation energy F-.H2O: -3.357 eV
Continuum solvation energy (H2O)2: -0.516 eV
Continuum solvation energy BaF+: -3.992 eV
Continuum solvation energy Ba.OH2(2+): -10.172 eV
Born energy of F-: -4.062 eV
F- solvation minus Born energy: 0.202 eV
Counterpoise correction F-.H2O: 0.104 eV
Counterpoise correction (H2O)2: 0.062 eV
Water binding to F-, gas: -1.059 eV
Water binding to water, gas: -0.195 eV
Water binding to F-, continuum: -0.237 eV
Water binding to water, continuum: -0.074 eV
Exchange X, gas: -0.863 eV
Continuum contribution to X: 0.699 eV
Exchange X, continuum: -0.164 eV
Exchange X, continuum: -15.8 kJ/mol
Ratio X(continuum)/X(gas): 0.190 (no unit)
Ba site exchange D0, bare F-: -0.555 eV
Ba site exchange D1, F-.H2O: -0.391 eV
Shift D1-D0: 0.164 eV
X at fluoride cavity radius 155 pm: -0.055 eV
X at fluoride cavity radius 175 pm: -0.164 eV
X at fluoride cavity radius 195 pm: -0.281 eV
Ion-water energy at F-O 600 pm, gas: -0.1854 eV
Ion-water energy at F-O 600 pm, continuum: -0.0032 eV
Change of X on coarser cavity grid: 0.0010 eV
Off-centre charge energy, surface solver: -4.420 eV
Off-centre charge energy, image formula: -4.423 eV
Water dE/df, finite difference: -0.3760 eV
Water E_pol/f: -0.3760 eV
PASS
```
